# Hartree–Fock Determinants for Three Electrons on a Hubbard Triangle

## Problem

Three electrons move on a triangle of equivalent sites $j=0,1,2$, with one orbital per site:

$$H=-t\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.}\right)+U\sum_j n_{j\uparrow}n_{j\downarrow},\qquad t>0,\ U>0 .$$

Spin is measured in units of $\hbar$, and $\mathbf m_j=\langle\mathbf S_j\rangle$.

(a) Write the energy of a general Slater determinant, and find how the minima depend on the sign of $t$.

(b) Find the restricted open-shell (ROHF) doublet and the unrestricted (UHF) solution with $S_z=\tfrac12$.

(c) Find the generalized (GHF) solution whose moments lie in a plane at 120° to each other, and its $\langle S^2\rangle$.

(d) Find the exact spectrum.

(e) Decide which determinant is lowest for $U\gg t$ and for $U\ll t$.

(f) Compare with the exact ground level, and evaluate everything for $t=1$ eV, $U=8$ eV.

## Solution

### (a) Energy of a determinant

Let $Q=2\pi/3$, $\omega=e^{iQ}$ and $c_j=3^{-1/2}\sum_k e^{ikj}c_k$. The hopping matrix $h$ has levels $\varepsilon_k=-2t\cos k$, namely $-2t$ for $k=0$ and $t$ for $k=\pm Q$. It is real, symmetric and traceless.

Let $\rho_{pq}=\langle c_q^\dagger c_p\rangle$, and let $\rho_j=\tfrac12 n_j+\mathbf m_j\cdot\boldsymbol\sigma$ be its $2\times2$ spin block on site $j$. Wick's theorem gives $\langle n_\uparrow n_\downarrow\rangle=\rho_{\uparrow\uparrow}\rho_{\downarrow\downarrow}-\rho_{\uparrow\downarrow}\rho_{\downarrow\uparrow}$, and the eigenvalues of $\rho_j$ are $n_j/2\pm|\mathbf m_j|$, so

$$E=\operatorname{tr}(h\rho)+U\sum_j\det\rho_j,\qquad \det\rho_j=\tfrac14n_j^2-|\mathbf m_j|^2 .$$

For $2\times2$ matrices, with $\operatorname{adj}A=\operatorname{tr}A-A$,

$$\det(A+B)=\det A+\operatorname{tr}(B\operatorname{adj}A)+\det B. \tag{1}$$

The Fock potential on site $j$ is therefore $U\operatorname{adj}\rho_j=U(n_j/2-\mathbf m_j\cdot\boldsymbol\sigma)$.

Exchanging particles and holes and flipping the spin maps $\rho\to1-\sigma_y\rho^T\sigma_y$, again a three-electron determinant because there are six spin orbitals. Since $\sigma_y\boldsymbol\sigma^T\sigma_y=-\boldsymbol\sigma$, this sends $n_j\to2-n_j$ and leaves $\mathbf m_j$ unchanged. Then $\det\rho_j\to\det\rho_j+1-n_j$, and the extra terms sum to $3-3=0$. The kinetic energy changes sign because $h$ is symmetric and traceless. Each of the three classes maps onto itself, so each minimum, and the minimum at fixed moment directions, is even in $t$.

### (b) ROHF and UHF

For $S_z=\tfrac12$ the down electron occupies an orbital $\varphi$, and the two up electrons fill all of the three-dimensional space except an orbital $\chi$. Then $n_{j\downarrow}=|\varphi_j|^2$, $n_{j\uparrow}=1-|\chi_j|^2$, and the up kinetic energy is $\operatorname{tr}h-\langle\chi|h|\chi\rangle$. With $\langle f|h|f\rangle=t(1-|\sum_jf_j|^2)$ for normalized $f$,

$$E=t\Big|\sum_j\chi_j\Big|^2-t\Big|\sum_j\varphi_j\Big|^2+U\Big(1-\sum_j|\varphi_j|^2|\chi_j|^2\Big). \tag{2}$$

In UHF $\varphi$ and $\chi$ are free. In ROHF $\varphi$ is also occupied by an up electron, so $\varphi\perp\chi$.

**ROHF.** The symmetric choice, $\varphi$ with $k=0$ and $\chi$ with $k=-Q$, gives $-3t+2U/3$. Take instead $\chi=(0,1,-1)/\sqrt2$ and $\varphi=(\cos a,\sin a/\sqrt2,\sin a/\sqrt2)$. Then $\sum\chi_j=0$, $(\sum\varphi_j)^2=1+\sin^2a+\sqrt2\sin2a$ and $\sum\varphi_j^2\chi_j^2=\tfrac12\sin^2a$. With $\sin^2a=(1-\cos2a)/2$,

$$E=-\tfrac32t+\tfrac34U+\left(\tfrac t2+\tfrac U4\right)\cos2a-\sqrt2\,t\sin2a ,$$

and the minimum of $A\cos x-B\sin x$ is $-\sqrt{A^2+B^2}$:

$$E_R=-\tfrac32t+\tfrac34U-\sqrt{(t/2+U/4)^2+2t^2}\;\to\;\tfrac U2-2t-\tfrac{4t^2}{U}\quad(U\gg t).$$

The limit uses $\sqrt{A^2+2t^2}\approx A+t^2/A$. No ROHF doublet grows more slowly than $U/2$. With $\alpha_j=|\varphi_j\chi_j|$, the Schwarz inequality gives $\sum\alpha_j\le1$; orthogonality makes the largest $\alpha_j$ at most the sum of the other two, hence at most $\tfrac12$; so $\sum\alpha_j^2\le\tfrac12$ and the interaction energy is at least $U/2$. The high-spin determinant $\uparrow\uparrow\uparrow$ is also restricted and has $E=\operatorname{tr}h=0$. Squaring $E_R=0$ gives $U^2/2=5tU/2$, so it lies below the doublet for $U>5t$.

**UHF.** Keep $\varphi$ and take $\chi=(\cos b,-\sin b/\sqrt2,-\sin b/\sqrt2)$. Then $(\sum\chi_j)^2=1+\sin^2b-\sqrt2\sin2b$ and $\sum\varphi_j^2\chi_j^2=\cos^2a\cos^2b+\tfrac12\sin^2a\sin^2b$, so

$$E=t\left[\sin^2b-\sin^2a-\sqrt2(\sin2a+\sin2b)\right]+U\left[\sin^2a+\sin^2b-\tfrac32\sin^2a\sin^2b\right], \tag{3}$$

minimized numerically over $a$ and $b$. That both forms are the global minima of their classes is not proved for all $U$; it is tested by random-start minimization over complex orbitals at seven values of $U/t$ from 1 to 40.

For a one-body operator $A$ in a determinant, $\langle A^2\rangle=\langle A\rangle^2+\operatorname{tr}[A(1-\rho)A\rho]$. Summing over the spin components, with $s_x,s_y$ written through $s_\pm$ and $i,i'$ running over occupied orbitals,

$$\langle S^2\rangle=|\langle\mathbf S\rangle|^2+\tfrac94-\sum_{ii'}|\langle i|s_z|i'\rangle|^2-\sum_{ii'}|\langle i|s_+|i'\rangle|^2. \tag{4}$$

For UHF the terms are $\tfrac14+\tfrac94-\tfrac34-(1-|\langle\chi|\varphi\rangle|^2)$, so $\langle S^2\rangle=\tfrac34+\cos^2(a+b)$.

### (c) The 120° solution

Assume $n_j=1$ and $\mathbf m_j=m(\cos Qj,\sin Qj,0)$, and set $\Delta=Um$. Apart from the constant $U/2$, the Fock potential is

$$-\Delta\sum_j\left(e^{-iQj}c^\dagger_{j\uparrow}c_{j\downarrow}+\text{h.c.}\right)=-\Delta\sum_k\left(c^\dagger_{k\uparrow}c_{k+Q\downarrow}+\text{h.c.}\right).$$

There are three $2\times2$ blocks with off-diagonal element $-\Delta$: $(0\uparrow,Q\downarrow)$ with diagonal $(-2t,t)$, $(Q\uparrow,-Q\downarrow)$ with $(t,t)$, and $(-Q\uparrow,0\downarrow)$ with $(t,-2t)$. The eigenvalues are $-t/2\pm R$ twice, with $R=\sqrt{9t^2/4+\Delta^2}$, and $t\pm\Delta$. Since $R\ge3t/2$, every upper root is at least $t$ and every lower root is below $t$, so the lower root of each block is filled:

$$|1\rangle=u|0\uparrow\rangle+v|Q\downarrow\rangle,\quad|2\rangle=\tfrac1{\sqrt2}\left(|Q\uparrow\rangle+|{-Q}\downarrow\rangle\right),\quad|3\rangle=v|{-Q}\uparrow\rangle+u|0\downarrow\rangle,$$

with $uv=\Delta/2R$ and $\gamma\equiv u^2-v^2=3t/2R$. Each orbital puts $\tfrac13$ on every site, so $n_j=1$; $m_{jz}=\tfrac16(\gamma+0-\gamma)=0$; and $m_{jx}+im_{jy}=\langle c^\dagger_{j\uparrow}c_{j\downarrow}\rangle=\tfrac13e^{iQj}(2uv+\tfrac12)$. The assumed pattern is reproduced if

$$\Delta=\frac U6\left(1+\frac{2\Delta}{R}\right). \tag{5}$$

The right side is concave in $\Delta$, positive at $\Delta=0$ and below $U/2$ everywhere, so there is exactly one positive root, with $\tfrac16<m<\tfrac12$. The filled eigenvalues sum to $-\Delta-2R$, which is the kinetic energy plus $\langle-\Delta\sum_j2\hat{\mathbf m}_j\cdot\mathbf S_j\rangle=-6Um^2$. Adding $6Um^2$ and the interaction $3U(\tfrac14-m^2)$,

$$E_{120}=\tfrac34U-\Delta-2R+\frac{3\Delta^2}{U}, \tag{6}$$

which is stationary in $\Delta$ exactly when (5) holds. In (4), $\langle\mathbf S\rangle=0$; $s_z$ is diagonal with elements $\gamma/2,0,-\gamma/2$; and the nonzero elements of $s_+$ are $\langle1|s_+|3\rangle=u^2$ and $\langle2|s_+|1\rangle=\langle3|s_+|2\rangle=v/\sqrt2$. With $u^4+v^2=\tfrac14(1+\gamma)^2+\tfrac12(1-\gamma)=\tfrac34+\tfrac14\gamma^2$,

$$\langle S^2\rangle=\tfrac32-\tfrac34\gamma^2=\tfrac32-\frac{27t^2}{16R^2}.$$

### (d) Exact spectrum

The nine states with $S_z=\tfrac12$ are $c^\dagger_{k\downarrow}c_{q\uparrow}|\uparrow\uparrow\uparrow\rangle$, with kinetic energy $\varepsilon_k-\varepsilon_q$ and momentum $K=k-q$. For the down electron on site $l$ and the hole on site $l'$ the interaction is $U(1-\delta_{ll'})$. The matrix element of $\delta_{ll'}$ is $\tfrac19\sum_le^{i(K-K')l}=\tfrac13\delta_{KK'}$, so each block is $\operatorname{diag}(\varepsilon_k-\varepsilon_q+U)$ minus $U/3$ times the matrix of ones.

For $K=0$ the diagonal is $U$, and the matrix of ones has eigenvalues $3,0,0$, giving $E=0,U,U$. For $K=\pm Q$ the kinetic energies are $d=-3t,0,3t$. With $x=E-U$, a rank-one perturbation gives $1=\tfrac U3\sum_d(d-x)^{-1}$. Multiplying by $\prod(d-x)=-x(x^2-9t^2)$ and using the sum of pair products $3x^2-9t^2$ gives $x^3+Ux^2-9t^2x-3Ut^2=0$, or

$$E(E-U)^2-9t^2E+6Ut^2=0. \tag{7}$$

The only $S_z=\tfrac32$ state has $E=0$, and $E=0$ is not a root of (7), so the $K=0$ zero is the quartet and the other eight states are doublets. Putting $E=y+2U/3$ gives $y^3-3r^2y+2U^3/27=0$ with $r=\tfrac13\sqrt{U^2+27t^2}$. With $y=-2r\cos\phi$ and $4\cos^3\phi-3\cos\phi=\cos3\phi$, the lowest root is

$$E_0=\tfrac23U-\tfrac23\sqrt{U^2+27t^2}\cos\tfrac\theta3,\qquad\cos\theta=\frac{U^3}{(U^2+27t^2)^{3/2}} .$$

The left side of (7) is positive at $E=0$, so $E_0<0$, while the roots sum to $2U$ and have a negative product, so the other two are positive. The ground level is fourfold: two doublets, $K=\pm Q$.

### (e) The lowest determinant

**Large $U$.** The minimum has $E\le0$ (the high-spin state) and kinetic energy at least $-3t$, so $\sum_j\det\rho_j\le3t/U$. The eigenvalues $\lambda_{1,2}$ of $\rho_j$ lie in $[0,1]$, and $(1-\lambda_1)(1-\lambda_2)\ge0$ gives $n_j\le1+\det\rho_j$. With $\sum n_j=3$, every $n_j$ is within $3t/U$ of 1, so each $\rho_j$ is close to a projector on a spin direction $\mathbf n_j$, taken along $\mathbf m_j$. The occupied orbitals can be written $|i,\mathbf n_i\rangle+\sum_{j\ne i}z_{ji}|j,-\mathbf n_j\rangle$ with small $z$. To second order $\rho_j$ is diagonal in the basis $\pm\mathbf n_j$ with lower element $\sum_i|z_{ji}|^2$, so

$$E\approx\sum_{i\ne j}\left(U|z_{ji}|^2-2t\operatorname{Re}z_{ji}^*o_{ji}\right),\qquad o_{ji}=\langle-\mathbf n_j|\mathbf n_i\rangle .$$

The minimum is at $z=to/U$. With $|o_{ji}|^2=(1-\mathbf n_i\cdot\mathbf n_j)/2$ and two orderings per bond,

$$E=\frac{t^2}{U}\sum_{i<j}(\mathbf n_i\cdot\mathbf n_j-1)+O\!\left(\frac{t^4}{U^3}\right)=\frac{t^2}{2U}\Big(\Big|\sum_j\mathbf n_j\Big|^2-9\Big)+O\!\left(\frac{t^4}{U^3}\right). \tag{8}$$

The minimum in $z$ is nondegenerate, so at fixed directions the energy is a power series in $t$, and the evenness found in (a) removes the $t^3/U^2$ term. Equation (8) is the classical Heisenberg energy with $J=4t^2/U$ and spins $\mathbf n_j/2$, and it is the leading-order energy surface of a calculation with constrained moment directions. Its minimum needs $\sum\mathbf n_j=0$. Three unit vectors summing to zero form an equilateral triangle, so they are coplanar at 120°, unique up to a global rotation (reversing the sense of the pattern is a rotation by $\pi$ about an in-plane axis). At this configuration the transverse variations of the $\mathbf n_j$ move $\sum\mathbf n_j$ in all three directions, so of the six angular modes three are stiff and three are rotations. For large enough $U$ there is then one stationary orbit nearby. The state of (c) is stationary and tends to this configuration, so it is the global GHF minimum. The collinear state has $|\sum\mathbf n_j|=1$; canting its two parallel spins by $\pm\alpha$ changes this to $|2\cos\alpha-1|$, which falls, so UHF is a saddle in the GHF space.

For the next order in (6), put $\beta=9t^2/4$, $\Delta=U/2+\xi$ and $2R=2\Delta+\beta/\Delta-\beta^2/4\Delta^3$. Then $E=3\xi^2/U-2\beta/U+4\beta\xi/U^2+2\beta^2/U^3$. The minimum at $\xi=-2\beta/3U$ adds $-4\beta^2/3U^3$, leaving $2\beta^2/3U^3$. In (3), the quadratic parts $(U-t)a^2-2\sqrt2ta$ and $(U+t)b^2-2\sqrt2tb$ have minima summing to $-2t^2/(U-t)-2t^2/(U+t)=-4t^2/U-4t^4/U^3$. The higher terms $\tfrac{4\sqrt2}3t(a^3+b^3)-\tfrac U3(a^4+b^4)-\tfrac32Ua^2b^2$ at $a=b=\sqrt2t/U$ give $(\tfrac{32}3-\tfrac83-6)t^4/U^3=2t^4/U^3$. In (7), $E(U^2-2UE-9t^2)\approx-6Ut^2$ with $E\approx-6t^2/U$ inside the bracket turns it into $U^2+3t^2$. Thus

$$E_0\approx-\frac{6t^2}U+\frac{18t^4}{U^3},\qquad E_{120}\approx-\frac{9t^2}{2U}+\frac{27t^4}{8U^3},\qquad E_{\rm UHF}\approx-\frac{4t^2}U-\frac{2t^4}{U^3}.$$

**Small $U$.** The three-dimensional occupied space meets the four-dimensional $\pm Q$ shell within six dimensions, so one occupied orbital lies wholly in the shell: $\psi_j=(a_+\omega^j+a_-\omega^{-j})/\sqrt3$, with two-component spinors obeying $|a_+|^2+|a_-|^2=1$. Define $s=a_-^\dagger a_+$ and $P=|a_+|^2|a_-|^2$. The other two orbitals are the columns of $(1+X_j)/\sqrt3$, with $X_j$ small and $\sum_jX_j=0$.

At $X=0$, $\rho_j=A_j=\tfrac13+\psi_j\psi_j^\dagger$, and (1) gives $\det A_j=\tfrac19+\tfrac13|\psi_j|^2$. The sum is $\tfrac23$, so all $\psi$ tie at $-3t+2U/3$. The site-dependent part of $\operatorname{adj}A_j$ is

$$\nu_j=\tfrac13\left(M\omega^{2j}+M^\dagger\omega^{-2j}\right),\qquad M=s-a_+a_-^\dagger ,$$

where $M$ has eigenvalues $0$ and $s$, $\operatorname{adj}M=a_+a_-^\dagger$, and $\operatorname{tr}MM^\dagger=2|s|^2-2|s|^2+P=P$. Moving weight from $k=0$ to the shell costs $3t$ per unit, so the $X$-dependent energy is $t\sum_j\operatorname{tr}X_j^\dagger X_j+\tfrac U3\sum_j\operatorname{tr}\nu_j(X_j+X_j^\dagger)$, minimal at $X_j=-U\nu_j/3t$. This correction is orthogonal to $\psi$, because $\operatorname{adj}(\psi_j\psi_j^\dagger)\psi_j=0$. With $\sum_j\operatorname{tr}\nu_j^2=2P/3$, the second-order energy is $-2PU^2/27t$. It is lowest at $P=\tfrac14$, where it equals $-U^2/54t$ whatever the relative orientation of $a_+$ and $a_-$.

Since $X$ is at its stationary value, a correction $\delta X\sim U^2$ matters only at order $U^4$, as does a shift of $P$ from $\tfrac14$. The third order is $U$ times the part of $\sum\det\rho_j$ quadratic in $X$. After normalization $\rho_j=A_j+B_j+B_j'$ with $B_j=\tfrac23X_j$ and $B'_j=\tfrac13(X_j^2-\overline{X^2})=\tfrac13\kappa^2(M^2\omega^{4j}+\text{h.c.})$, where $\kappa=U/9t$ and the bar is the site average. Because $\omega^{6j}=1$ while $\sum_j\omega^{\pm2j}=0$, $\sum_j\operatorname{tr}\nu_jB'_j=\tfrac23\kappa^2\operatorname{Re}s^3$. By (1) with $\det M=0$, $\det B_j=\tfrac49\kappa^2\operatorname{tr}(M^\dagger\operatorname{adj}M)=\tfrac49\kappa^2(|s|^2-P)$. Hence

$$E^{(3)}=\frac{U^3}{81t^2}\left[\tfrac23\operatorname{Re}s^3+\tfrac43\left(|s|^2-P\right)\right].$$

At $P=\tfrac14$, $|s|\le\tfrac12$ and the bracket is at least $|s|^2(\tfrac43-\tfrac23|s|)-\tfrac13$, so its minimum is at $s=0$. Orthogonal spinors can be rotated to $\uparrow$ and $\downarrow$, which is orbital $|2\rangle$ of (c), and $E^{(3)}=-U^3/243t^2$. Collinear states have parallel spinors, $s=\tfrac12e^{2i\eta}$ and $\psi_j\propto\cos(Qj+\eta)$. The best, $s^3=-\tfrac18$, gives $-U^3/972t^2$ for UHF. In collinear states only the down orbital shifts, by an amount $\propto\cos(2Qj+2\eta)=\cos(Qj-2\eta)$. It stays in the span of the up orbitals, as ROHF requires, when $3\eta$ is a multiple of $\pi$, so $s^3=+\tfrac18$ and $E^{(3)}=+U^3/972t^2$. The 120° state is therefore lowest at small $U$ also, though only at third order. In the cubic for $x$, $x=-3t+\delta_1+\delta_2$ gives $18t^2\delta_1+6Ut^2=0$ and $18t^2\delta_2-9t\delta_1^2-6Ut\delta_1=0$, so $E_0\approx-3t+2U/3-U^2/18t$; Hartree-Fock recovers one third of the second-order term.

Between the limits the result is numerical: at the seven values of $U$ in the table below, the GHF minimum from random starts coincides with (6) and has equal moments at 120°.

The 120° angle needs equal bonds; noncollinearity needs less. With exchange $J'$ between sites 1 and 2 and $J$ on the other bonds, the leading-order energy under canting varies as $-2J\cos\alpha+J'\cos2\alpha$, with curvature $2J-4J'$ at $\alpha=0$, so the collinear state is stable against canting for $J'<J/2$. For $J'>J/2$ the stationarity condition $2J\sin\alpha=2J'\sin2\alpha$ gives a canted minimum at $\cos\alpha=J/2J'$, which is the 120° pattern only for $J'=J$. A magnetic flux makes $h$ complex, and the map of (a) no longer reverses the kinetic energy. The map $\rho\to1-\rho$ still does, since it needs only $\operatorname{tr}h=0$, and it keeps $\sum_j\det\rho_j$ while reversing every moment. The minimum of each class therefore stays even in $t$. At fixed directions only $E(t,\mathbf n_j)=E(-t,-\mathbf n_j)$ remains, so for non-coplanar directions a $t^3/U^2$ term is allowed in (8); coplanar directions are reversed by a global rotation and keep the evenness.

### (f) Comparison and numbers

As $U\to\infty$ the GHF state tends to $\prod_j(\uparrow+\omega^j\downarrow)/\sqrt2$. With $|\downarrow_l\rangle$ the state with one down spin at $l$, and $|\uparrow_l\rangle$ its mirror, this is

$$\tfrac1{\sqrt8}\Big[|\uparrow\uparrow\uparrow\rangle+\sum_l\omega^l|\downarrow_l\rangle+\sum_l\omega^{-l}|\uparrow_l\rangle+|\downarrow\downarrow\downarrow\rangle\Big].$$

The two sums are orthogonal to the symmetric quartet states, so the doublet weight is $\tfrac68=\tfrac34$. For $|\downarrow_0\rangle$, the UHF limit, the overlap with the quartet is $1/\sqrt3$ and the doublet weight is $\tfrac23$. The amplitudes $z=to/U$ equal the first-order admixture $-T|{\rm product}\rangle/U$, with $T$ the hopping term, carried by the exact low states, so the states near $U$ enter with weight of order $t^4/U^4$. At leading order the energy is the weight times $-6t^2/U$, which gives $-\tfrac92$ and $-4$ in units of $t^2/U$: the large-$U$ error of both is contamination by the quartet. In the normalized doublet part, $S_0^+$ takes $|\uparrow_1\rangle\to|\downarrow_2\rangle$ and $|\uparrow_2\rangle\to|\downarrow_1\rangle$, so $\langle S_0^+\rangle=\tfrac16(\omega^{-3}+\omega^{-3})=\tfrac13$. The exact level contains a 120° state with moment $\tfrac13$ in place of $\tfrac12$. It is one member of a fourfold level, whose equal-weight average has no local moment.

For $t=1$ eV and $U=8$ eV (round model values):

- ROHF: $-1.5+6-2.8723=1.6277$ eV, below the symmetric 2.3333 eV and above the quartet at 0.
- UHF: $a=0.19987$, $b=0.16014$ rad give brackets $-1.00961$ and $0.06334$ in (3), so $E=-1.00961+8(0.06334)=-0.5029$ eV. Also $\langle S^2\rangle=0.75+\cos^2(0.3600)=1.626$, with $m_z=(-0.468,0.484,0.484)$ and charges $(0.986,1.007,1.007)$.
- GHF: $\Delta=3.8151$ eV and $R=4.0994$ eV satisfy $\tfrac86(1+1.8613)=3.8151$. Then $E_{120}=6-3.8151-8.1987+5.4580=-0.5558$ eV, $m=0.4769$ and $\langle S^2\rangle=1.5-0.1004=1.400$. The site moment $g\,m\,\mu_B$, with $g$ the free-electron $g$ factor and $\mu_B=e\hbar/2m_ec$, is $0.955\,\mu_B=8.86\times10^{-21}$ erg/G.
- Exact: $E_0=5.3333-\tfrac23(9.5394)\cos(0.93998/3)=-0.7166$ eV; the other roots are 6.661 and 10.056 eV.

GHF lies 0.053 eV (426 cm$^{-1}$) below UHF and 0.161 eV (1298 cm$^{-1}$) above the exact level, an error of 22% of $|E_0|$ against 30% for UHF. The series through $t^4/U^3$ give $-0.7148$, $-0.5559$ and $-0.5039$ eV for exact, GHF and UHF. The weights in the ground level are 0.783 (GHF) and 0.708 (UHF). For GHF, $0.7829\times(-0.7166)=-0.561$ eV, and the remaining 0.005 eV comes from states of positive energy. The projected moment is 0.319, still at 120°. The orbital Hessian of the GHF state, taken with respect to the real and imaginary parts of the nine occupied-virtual mixing amplitudes, has three zero modes and a next eigenvalue of $0.65$ eV; that of UHF has an eigenvalue of $-0.41$ eV, confirming the saddle.

| $U$ (eV) | ROHF | UHF | 120° | exact |
|---|---|---|---|---|
| 1 | −2.351 | −2.354 | −2.357 | −2.392 |
| 2 | −1.732 | −1.769 | −1.792 | −1.910 |
| 4 | −0.562 | −1.004 | −1.068 | −1.275 |
| 5 | 0.000 | −0.806 | −0.871 | −1.075 |
| 8 | 1.628 | −0.503 | −0.556 | −0.717 |
| 16 | 5.783 | −0.250 | −0.280 | −0.371 |
| 40 | 17.905 | −0.100 | −0.112 | −0.150 |

Energies are in eV for $t=1$ eV. The output of the program that produces these numbers and checks the formulas against Fock-space matrices follows.

## Calculated quantities

```
input: t = 1.0 eV, U = 8.0 eV, J = 4t^2/U = 0.5000 eV
symmetric ROHF -3t+2U/3 = 2.333333 eV
ROHF root sqrt((t/2+U/4)^2+2t^2) = 2.872281 eV
E_ROHF doublet = 1.627719 eV; crosses quartet (0 eV) at U = 5.0000 eV
UHF angles a = 0.199866 rad, b = 0.160141 rad
E_UHF = -0.502880 eV, <S^2> = 1.625898 hbar^2
UHF m_z per site (hbar): [-0.46758  0.48379  0.48379]
UHF charge per site (electrons): [0.98601 1.007   1.007  ]
GHF Delta = 3.815066 eV, R = 4.099357 eV, m = 0.476883 hbar
GHF occupied levels minus U/2: -4.599357 eV (twice), -2.815066 eV
GHF 3U/4 = 6.0000 eV, 3Delta^2/U = 5.458024 eV
E_120 = -0.555757 eV, <S^2> = 1.399582 hbar^2
GHF site moment g m mu_B = 0.95487 mu_B = 8.8555e-21 erg/G
exact: sqrt(U^2+27t^2) = 9.539392 eV, theta = 0.939980 rad
exact K=+-Q doublet roots (eV): [-0.716635  6.660746 10.055888]
E_exact = -0.716635 eV
E_UHF - E_120 = 0.052877 eV = 426.5 cm^-1
E_120 - E_exact = 0.160878 eV = 1297.6 cm^-1
ratios E_120/E_exact = 0.7755, E_UHF/E_exact = 0.7017
leading large-U values: exact -0.7500, GHF -0.5625, UHF -0.5000 eV
with t^4/U^3: exact -0.7148, GHF -0.5559, UHF -0.5039 eV
weight in exact ground level: GHF 0.78292, UHF 0.70759
projected GHF state: site moment 0.31868 hbar, cos(angle) -0.50000
Hessian: GHF max |zero mode| 9e-07 eV, next 0.6548 eV
Hessian: UHF lowest eigenvalue in GHF space -0.4056 eV
U=400 eV: weights GHF 0.7500, UHF 0.6667; projected moment 0.3333 hbar
large U exact: E U/t^2 at U=400t = -5.9999, t^4/U^3 coefficient = 18.0000
large U GHF: E U/t^2 at U=400t = -4.5000, t^4/U^3 coefficient = 3.3750
large U UHF: E U/t^2 at U=400t = -4.0000, t^4/U^3 coefficient = -2.0000
small U GHF: U^3/t^2 coefficient = -0.004115
small U UHF: U^3/t^2 coefficient = -0.001029
small U ROHF: U^3/t^2 coefficient = 0.001029
small U exact: U^2/t coefficient = -0.055556
U (eV)   E_ROHF   E_UHF   E_120   E_exact (eV)
  1.0   -2.35078   -2.35391   -2.35699   -2.39234
  2.0   -1.73205   -1.76947   -1.79195   -1.90952
  4.0   -0.56155   -1.00385   -1.06796   -1.27492
  5.0    0.00000   -0.80625   -0.87149   -1.07504
  8.0    1.62772   -0.50288   -0.55576   -0.71663
 16.0    5.78301   -0.25045   -0.28042   -0.37066
 40.0   17.90519   -0.10003   -0.11245   -0.14972
```
